## Six forces beside an edge dislocation

**Model.** A dislocation lies along $z$ in an infinite, isotropic, linear elastic medium with shear modulus $\mu$, bulk modulus $K$ and Poisson ratio $\nu$. Its Burgers vector has length $b$ and lies along $x$. The extra half-plane occupies $y>0$, and $\theta$ is measured from $+x$, so the half-plane is at $\theta=\pi/2$. With $r^2=x^2+y^2$, the displacements are

$$u_x=\frac{b}{2\pi}\left[\theta+\frac{xy}{2(1-\nu)r^2}\right],$$

$$u_y=-\frac{b}{2\pi}\left[\frac{1-2\nu}{2(1-\nu)}\ln\frac rb+\frac{x^2-y^2}{4(1-\nu)r^2}\right],\qquad u_z=0.$$

The defect consists of six fixed forces of size $f$, pointing outward at distances $\pm a$ from its centre along the three axes. It leaves the elastic moduli unchanged. The branch cut of $\theta$ avoids the defect.

**Relaxation volume.** Each pair of forces has dipole moment $P=2af$. In a traction-free body, equilibrium gives $\int\sigma_{ij}\,dV=P\delta_{ij}$. One third of the trace of this relation is $K\,\Delta V=P$, so the relaxation volume is $\Delta V=P/K$ for any $a$.

**Energy.** The dislocation stress is self-equilibrated, so it has no elastic cross term with the continuous displacement made by the forces. What remains is the potential energy of the forces, $E_6=-\sum\mathbf F\cdot\mathbf u$. For a defect at height $d>a$ above the line, with $t=a/d$, the three pairs give

$$E_6=\frac{A}{d}\,g(t),\qquad A=\frac{\mu b(1+\nu)\Delta V}{3\pi(1-\nu)},$$

$$g(t)=\frac{2(1-\nu)\arctan t-\dfrac{t}{1+t^2}}{2(1-2\nu)\,t}+\frac{\operatorname{artanh}t}{2t}.$$

Here $K=2\mu(1+\nu)/[3(1-2\nu)]$ was used. For small $t$,

$$g=1+\frac{t^2}{3(1-2\nu)}+O(t^4).$$

**General statement.** At any position off the line, letting $a\to0$ at fixed $P$ turns the displacement differences into derivatives:

$$E=-P\,\nabla\!\cdot\mathbf u=p\,\Delta V=\frac{A\sin\theta}{r},\qquad p=-K\,\nabla\!\cdot\mathbf u.$$

At $\theta=\pi/2$ and $r=d$ this is the limit $g\to1$ of the six-force result. For $\Delta V>0$ the energy is positive on the side of the half-plane and negative on the other side.

For $E\ne0$, the equipotentials satisfy

$$x^2+\left(y-\frac{A}{2E}\right)^2=\left(\frac{A}{2E}\right)^2.$$

They are circles tangent to the glide plane $y=0$ at the dislocation line.

A screw dislocation has $u_x=u_y=0$ and $u_z=b\theta/2\pi$. The $x$ and $y$ pairs do no work, and the two $z$ forces see equal displacements. Its interaction energy is therefore zero for every $a$.

**Numbers for a model of Mg in Al.** The room-temperature constants of Al compiled by Blaschke are $C_{11}=$ 106.75 GPa, $C_{12}=$ 60.41 GPa and $C_{44}=$ 28.34 GPa. The isotropic medium is defined by the Voigt averages

$$K=\frac{C_{11}+2C_{12}}{3},\qquad \mu=\frac{C_{11}-C_{12}+3C_{44}}{5},\qquad \nu=\frac{K-2\mu/3}{2(K+\mu/3)}.$$

These give $K=$ 75.9 GPa, $\mu=$ 26.3 GPa and $\nu=$ 0.345. With an assumed $b=$ 0.3 nm and an assumed $\Delta V=$ 0.01 nm$^3$, $A=$ 0.107 eV nm. At $d=$ 2 nm, three assumed arm lengths give:

| $a$ (nm) | $E_6$ (meV) | $g=E_6d/A$ |
|---|---|---|
| 0.8 | 61.5 | 1.149 |
| 0.4 | 55.8 | 1.041 |
| 0.2 | 54.1 | 1.011 |
| $a\to0$ | 53.6 | 1 |

In this model the energy falls towards the point-defect value as the arms shorten. At the same distance below the line, $\theta=-\pi/2$, the point-defect energy is −53.6 meV.